# Satellite Decay as a Measure of Interdiffusion in a Superlattice: a numerical check

```python
# RESULT UNDER TEST: in a sinusoidal superlattice of period P with constant
# interdiffusion coefficient D, the first-order satellite intensity decays as
#     I1(t)/I1(0) = exp(-8 pi^2 D t / P^2).
# Symbols: c = Ta fraction, a = modulation amplitude, q = 2 pi/P,
# d = plane spacing, G = 2 pi/d, Q = scattering vector, f = scattering factor,
# eps = relative change of plane spacing per unit composition,
# b = d ln D/dc, omega = regular-solution interaction energy per atom.
# Lengths in nm, times in s, energies in eV. Material inputs are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import j1

kB = const.k / const.e
T = 1200.0
prefactor_cm2 = 0.3
activation = 4.2
lattice = 0.330
planes_per_period = 20
periods = 50
mean_c, a0 = 0.5, 0.4
f_Nb, f_Ta = 41.0, 73.0
eps = 0.001
b_example = -2.0
omega = 0.02
modulus_GPa = 200.0
wavelength = 0.154
ramp_rate = 1.0


def diffusivity(temp):
    """Arrhenius interdiffusion coefficient in nm^2/s."""
    return prefactor_cm2 * 1e14 * np.exp(-activation / (kB * temp))


D = diffusivity(T)
d = lattice / np.sqrt(2)
P = planes_per_period * d
q = 2 * np.pi / P
G = 2 * np.pi / d
f_mean = f_Nb + (f_Ta - f_Nb) * mean_c
f_diff = f_Ta - f_Nb
n_planes = planes_per_period * periods
sub = 8                                   # grid nodes per atomic plane
n_grid = sub * planes_per_period
h = P / n_grid
z = np.arange(n_grid) * h


def cosine(amplitude):
    return mean_c + amplitude * np.cos(q * z)


def diffuse(start, times, b):
    """Periodic finite-difference diffusion with D(c) = D exp(b(c-mean))."""
    def rhs(_, c):
        right = np.roll(c, -1)
        local_D = D * np.exp(b * (0.5 * (c + right) - mean_c))
        flux = -local_D * (right - c) / h
        return -(flux - np.roll(flux, 1)) / h
    sol = solve_ivp(rhs, (0, times[-1]), start, method="Radau",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y.T


def intensity(profile, Q, strain=0.0):
    """Explicit kinematic sum over all planes of the stack."""
    occupancy = np.tile(profile[::sub], periods)
    between = np.tile(profile[sub // 2::sub], periods)
    spacing = d * (1 + strain * (between - mean_c))
    x = np.concatenate(([0.0], np.cumsum(spacing)[:-1]))
    f = f_Nb + f_diff * occupancy
    return abs(np.sum(f * np.exp(1j * Q * x)))**2


# --- Main law: diffusion solver plus plane sum against the exponential ---
times = np.linspace(0, 10800, 13)
linear = diffuse(cosine(a0), times, 0.0)
I_linear = np.array([intensity(c, G - q) for c in linear])
log_linear = np.log(I_linear / I_linear[0])
law = np.exp(-8 * np.pi**2 * D * times / P**2)
# grid error of the rate is about (q h)^2/12, near 1.3e-4
assert np.max(abs(log_linear - np.log(law))) < 1e-3
coefficient = -log_linear[-1] * P**2 / (D * times[-1])

# --- Buried finite stack of square layers, heat-kernel convolution ---
dz = 0.05
grid = np.arange(-15, 5 * P + 15, dz)
inside = (grid >= 0) & (grid < 5 * P)
square = np.where(inside & (np.mod(grid, P) < P / 2), 1.0, 0.0)
Dt = 0.3
kernel = np.exp(-(grid[:, None] - grid[None, :])**2 / (4 * Dt))
kernel *= dz / np.sqrt(4 * np.pi * Dt)
later = kernel @ square
for order in (1, 3):
    wave = np.exp(-1j * order * q * grid)
    ratio = abs(np.sum(later * wave) / np.sum(square * wave))**2
    expected = np.exp(-8 * np.pi**2 * order**2 * Dt / P**2)
    assert abs(ratio / expected - 1) < 1e-5

# --- Strained planes: explicit sum against the Bessel-function result ---


def bessel_argument(Q, strain, amplitude):
    return Q * strain * amplitude * d / (2 * np.sin(q * d / 2))


for strain in (eps, 0.1):
    for amplitude in (a0, 0.15):
        for sign in (1, -1):              # +1: satellite at G-q
            Q = G - sign * q
            X = bessel_argument(Q, strain, amplitude)
            amp = n_planes * j1(X) * (f_diff * amplitude / X + sign * f_mean)
            direct = intensity(cosine(amplitude), Q, strain)
            assert abs(direct / amp**2 - 1) < 1e-6
X0 = bessel_argument(G - q, eps, a0)
asymmetry = (intensity(cosine(a0), G - q, eps)
             / intensity(cosine(a0), G + q, eps))
for Q in (G - q, G + q):
    I_str = np.array([intensity(c, Q, eps) for c in linear])
    assert np.max(abs(np.log(I_str / I_str[0]) - np.log(law))) < 1e-3

# --- Composition-dependent D: solver against perturbation theory ---
tau = q**2 * D * times


def log_shift(b, amplitude):
    return -(b * amplitude)**2 / 8 * (np.exp(-2 * tau) - np.exp(-4 * tau))


b_test, a_test = 1.0, 0.3
runs = [diffuse(cosine(a_test), times, b) for b in (b_test, 0.0)]
logs = [np.log([intensity(c, G - q) for c in run]) for run in runs]
shift_test = logs[0] - logs[1]
assert np.max(abs(shift_test - log_shift(b_test, a_test))) < 2e-4
assert np.max(abs(shift_test)) > 2e-3
varying = diffuse(cosine(a0), times, b_example)
I_varying = np.array([intensity(c, G - q) for c in varying])
shift_example = np.log(I_varying / I_varying[0]) - log_linear

# --- Simple law fitted to data with strain and composition-dependent D ---
I_full = np.array([intensity(c, G - q, eps) for c in varying])
slope = np.polyfit(times, np.log(I_full), 1)[0]
D_fit = -slope * P**2 / (8 * np.pi**2)

# --- Short-period factor D_q/D_0 from an explicit free energy ---
kT = kB * T


def free_energy(c, interaction, elastic):
    neighbours = (4 * c + 2 * np.roll(c, 1) + 2 * np.roll(c, -1)) / 8
    mixing = kT * (c * np.log(c) + (1 - c) * np.log(1 - c))
    return np.sum(mixing + interaction * c * (1 - neighbours)
                  + elastic * (c - mean_c)**2)


def ring_factor(interaction, elastic):
    m, small = planes_per_period, 1e-4
    shape = np.cos(q * d * np.arange(m))
    c = mean_c + small * shape
    mu = np.array([free_energy(c + 1e-20j * row, interaction, elastic).imag
                   for row in np.eye(m)]) / 1e-20
    rate = np.roll(mu, 1) - 2 * mu + np.roll(mu, -1)
    decay = -2 / m * np.sum(rate * shape) / small
    step = 1e-3
    uniform = [free_energy(np.full(m, mean_c + s), interaction, 0.0)
               for s in (-step, 0.0, step)]
    curvature = (uniform[0] - 2 * uniform[1] + uniform[2]) / step**2 / m
    return decay / (curvature * (q * d)**2)


discreteness = 2 * (1 - np.cos(q * d)) / (q * d)**2


def formula_factor(interaction, elastic):
    base = 4 * kT - 2 * interaction
    gradient = interaction * (1 - np.cos(q * d))
    return discreteness * (base + gradient + 2 * elastic) / base


elastic_eV = eps**2 * modulus_GPa * 1e-18 / const.e * lattice**3 / 2
for pair in ((omega, elastic_eV), (0.1, 0.02), (-0.1, 0.0)):
    assert abs(ring_factor(*pair) / formula_factor(*pair) - 1) < 5e-5
base_curvature = 4 * kT - 2 * omega
gradient_part = omega * (1 - np.cos(q * d)) / base_curvature
elastic_part = 2 * elastic_eV / base_curvature

# --- Extinction: multiple-reflection recursion over all planes ---
r_e = const.physical_constants["classical electron radius"][0] * 1e9
Q_sat = G - q
sin_theta = Q_sat * wavelength / (4 * np.pi)
areal_density = np.sqrt(2) / lattice**2
sheet = r_e * wavelength * areal_density / sin_theta


def recursion(scale, average_f):
    """Reflectivity at the satellite; average_f = 0 removes the main peak.

    The planes transmit without a phase shift, so refraction is left out.
    """
    modulation = np.tile(cosine(a0)[::sub], periods) - mean_c
    phase = np.exp(1j * Q_sat * d)
    total = 0j
    for r in scale * sheet * (average_f + f_diff * modulation):
        back = total * phase
        total = 1j * r + (1 - r * r) * back / (1 - 1j * r * back)
    return abs(total)**2


def tail_shift(scale):
    """Change of |R|^2/g^2 by the main reflection's tail, without refraction."""
    r_mean = scale * sheet * f_mean
    return -n_planes * r_mean**3 / np.tan(q * d / 2)**2 / (scale * g)


g = n_planes * sheet * f_diff * a0 / 2
# the tail shift is a leading-order result: its error grows as scale^2
for scale, tolerance in ((1.0, 2e-4), (3.0, 2e-3)):
    gs = scale * g
    two_wave = np.tanh(gs)**2 / gs**2
    assert abs(recursion(scale, 0.0) / gs**2 - two_wave) < 5e-4
    full = recursion(scale, f_mean) / gs**2
    assert abs(full - two_wave - tail_shift(scale)) < tolerance
extinction_loss = 1 - np.tanh(g)**2 / g**2
full_loss = 1 - recursion(1.0, f_mean) / g**2

# --- Ramps and temperature error ---
one_ramp = quad(lambda temp: diffusivity(temp) / D, 700, T)[0] / ramp_rate
temperature_error = diffusivity(T + 5) / D - 1

# --- Printed numbers ---
print(f"temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"rough diffusion prefactor: {prefactor_cm2:.1f} cm2/s")
print(f"rough activation energy: {activation:.1f} eV")
print(f"interdiffusion coefficient D: {D:.3e} nm2/s = {D*1e-14:.3e} cm2/s")
print(f"rough lattice parameter: {lattice:.3f} nm")
print(f"(110) plane spacing d: {d:.4f} nm")
print(f"planes per period: {planes_per_period}; periods: {periods}")
print(f"period P: {P:.3f} nm; q: {q:.4f} 1/nm")
print(f"total thickness: {periods*P:.1f} nm")
print(f"mean Ta fraction: {mean_c:.2f}; initial amplitude: {a0:.2f}")
print(f"intensity decay rate 8 pi^2 D/P^2: {8*np.pi**2*D/P**2:.3e} 1/s")
print(f"time for intensity to fall to 1/e: {P**2/(8*np.pi**2*D)/60:.1f} min")
print(f"simulated coefficient -ln(I/I0) P^2/(D t): {coefficient:.3f}")
print(f"8 pi^2: {8*np.pi**2:.3f}")
for i in (2, 4, 8, 12):
    print(f"t = {times[i]/3600:.1f} h: amplitude {a0*np.sqrt(law[i]):.4f}, "
          f"I/I0 law {law[i]:.4f}, simulated {I_linear[i]/I_linear[0]:.4f}")
print(f"rough d ln D/dc, b: {b_example:.1f}")
print(f"largest |shift of ln I| from D(c), simulated: "
      f"{np.max(abs(shift_example)):.4f}")
print(f"same from b^2 a0^2/32: {(b_example*a0)**2/32:.4f}")
print(f"rough spacing change per unit composition: {eps:.4f}")
print(f"initial Bessel argument X0: {X0:.5f}; X0^2/4: {X0**2/4:.2e}")
print(f"intensity ratio of satellites I(G-q)/I(G+q): {asymmetry:.3f}")
print(f"fitted D/true D, with strain and D(c): {D_fit/D:.4f}")
print(f"rough interaction energy: {omega:.3f} eV per atom")
print(f"plane-discreteness factor: {discreteness:.5f}")
print(f"relative gradient-energy term: {gradient_part:.2e}")
print(f"rough elastic modulus: {modulus_GPa:.0f} GPa")
print(f"relative coherency-energy term: {elastic_part:.2e}")
print(f"combined small-amplitude D_q/D_0: {formula_factor(omega, elastic_eV):.5f}")
print(f"X-ray wavelength: {wavelength:.3f} nm")
print(f"scattering factors taken as Z: Nb {f_Nb:.0f}, Ta {f_Ta:.0f}")
print(f"extinction parameter g: {g:.4f}")
print(f"initial intensity lost, satellite alone: {100*extinction_loss:.3f} %")
print(f"shift of |R|^2/g^2 by main-peak tail, no refraction: {tail_shift(1.0):.2e}")
print(f"initial loss, full stack without refraction: {100*full_loss:.3f} %")
print(f"ramp rate: {ramp_rate:.1f} K/s")
print(f"equivalent time of heating plus cooling: {2*one_ramp:.1f} s")
print(f"change of D for a 5 K error: {100*temperature_error:.1f} %")
print("every check passed")
```

Running it gives:

```
temperature: 1200 K; kT: 0.1034 eV
rough diffusion prefactor: 0.3 cm2/s
rough activation energy: 4.2 eV
interdiffusion coefficient D: 6.885e-05 nm2/s = 6.885e-19 cm2/s
rough lattice parameter: 0.330 nm
(110) plane spacing d: 0.2333 nm
planes per period: 20; periods: 50
period P: 4.667 nm; q: 1.3463 1/nm
total thickness: 233.3 nm
mean Ta fraction: 0.50; initial amplitude: 0.40
intensity decay rate 8 pi^2 D/P^2: 2.496e-04 1/s
time for intensity to fall to 1/e: 66.8 min
simulated coefficient -ln(I/I0) P^2/(D t): 78.947
8 pi^2: 78.957
t = 0.5 h: amplitude 0.3195, I/I0 law 0.6381, simulated 0.6381
t = 1.0 h: amplitude 0.2552, I/I0 law 0.4072, simulated 0.4072
t = 2.0 h: amplitude 0.1629, I/I0 law 0.1658, simulated 0.1658
t = 3.0 h: amplitude 0.1039, I/I0 law 0.0675, simulated 0.0675
rough d ln D/dc, b: -2.0
largest |shift of ln I| from D(c), simulated: 0.0198
same from b^2 a0^2/32: 0.0200
rough spacing change per unit composition: 0.0010
initial Bessel argument X0: 0.00763; X0^2/4: 1.46e-05
intensity ratio of satellites I(G-q)/I(G+q): 1.154
fitted D/true D, with strain and D(c): 0.9975
rough interaction energy: 0.020 eV per atom
plane-discreteness factor: 0.99180
relative gradient-energy term: 2.62e-03
rough elastic modulus: 200 GPa
relative coherency-energy term: 1.20e-04
combined small-amplitude D_q/D_0: 0.99452
X-ray wavelength: 0.154 nm
scattering factors taken as Z: Nb 41, Ta 73
extinction parameter g: 0.1151
initial intensity lost, satellite alone: 0.876 %
shift of |R|^2/g^2 by main-peak tail, no refraction: -3.73e-04
initial loss, full stack without refraction: 0.906 %
ramp rate: 1.0 K/s
equivalent time of heating plus cooling: 56.4 s
change of D for a 5 K error: 18.4 %
every check passed
```
